# Birks kinetics: one excitation shared by two emitters

An excited anthracene molecule M\* in hexane can bind a ground-state diethylaniline molecule D to form an exciplex E\*, and the exciplex can fall apart into M\* and D again. This guide derives the time course of both emissions and the temperature dependence of their ratio. At each **Stop and predict**, cover the lines below it and answer first.

## 1. Premises and notation

The scheme has four kinds of event:

| Event | Rate per volume |
|---|---|
| M\* + D → E\* | $k_1c\,[M^*]$ |
| E\* → M\* + D | $k_{-1}[E^*]$ |
| M\* → ground state, all routes | $k_M[M^*]$ |
| E\* → ground state, all routes | $k_E[E^*]$ |

Here $c=[D]$. The constant $k_M$ includes the radiative constant $k_{fM}$, and $k_E$ includes $k_{fE}$. Neither $k_M$ nor $k_E$ includes the exchange between M\* and E\*.

The premises are:

1. Excited molecules are so dilute that $c$ stays constant and that they do not react with one another.
2. At fixed temperature all rate constants are independent of time, and $k_1$, $k_{-1}$, $k_M$, $k_E$ and $c$ are positive.
3. Light creates M\* alone. Each E\* forms from M\* and D.
4. The intensities $I_M=k_{fM}[M^*]$ and $I_E=k_{fE}[E^*]$ count photons emitted per unit volume and time.

For an excimer, D is a ground-state molecule of the same kind as M. The equations keep their form, with $c=[M]$.

**Stop and predict.** Write the two rate equations. How many loss terms does each species have?

Each has two: decay to the ground state and conversion into the other species. Collect them in

$$X=k_M+k_1c,\qquad Y=k_E+k_{-1}.$$

With $M$ and $E$ for the two excited concentrations,

$$\frac{dM}{dt}=-XM+k_{-1}E,\qquad \frac{dE}{dt}=k_1c\,M-YE. \tag{1}$$

## 2. From two equations to one

The second equation of (1) gives $M$ in terms of $E$:

$$M=\frac{1}{k_1c}\left(\frac{dE}{dt}+YE\right). \tag{2}$$

Differentiate the second equation of (1) and insert the first:

$$\frac{d^2E}{dt^2}=k_1c\,(-XM+k_{-1}E)-Y\frac{dE}{dt}.$$

Now replace $k_1c\,M$ by means of (2) and collect terms:

$$\frac{d^2E}{dt^2}+(X+Y)\frac{dE}{dt}+(XY-k_1k_{-1}c)E=0. \tag{3}$$

**Stop and predict.** The coefficients are constant. Which trial function turns (3) into algebra?

The trial function $e^{-\lambda t}$ does so, and $\lambda$ is then a decay rate. It must satisfy

$$p(\lambda)=\lambda^2-(X+Y)\lambda+XY-k_1k_{-1}c=0. \tag{4}$$

The discriminant is

$$(X+Y)^2-4XY+4k_1k_{-1}c=(Y-X)^2+4k_1k_{-1}c,$$

so the roots are

$$\boxed{\lambda_{1,2}=\tfrac12\left[X+Y\mp\sqrt{(Y-X)^2+4k_1k_{-1}c}\,\right]} \tag{5}$$

The upper sign belongs to $\lambda_1$, the smaller root.

**Stop and predict.** Can either root be complex, zero or negative?

The discriminant is positive, so the roots are real and distinct. Their sum is $X+Y>0$, and their product is

$$\lambda_1\lambda_2=XY-k_1k_{-1}c=k_Mk_E+k_Mk_{-1}+k_1c\,k_E>0. \tag{6}$$

Two real numbers with positive sum and positive product are both positive. Both exponentials therefore decay.

The roots can also be located relative to $X$ and $Y$. Insertion into (4) gives $p(X)=p(Y)=-k_1k_{-1}c<0$. The parabola $p$ opens upward and is negative only between its roots, hence

$$\lambda_1<X<\lambda_2,\qquad \lambda_1<Y<\lambda_2. \tag{7}$$

## 3. Response to a short pulse

Let an instantaneous pulse at $t=0$ create $M(0)=M_0$ and $E(0)=0$. The general solution of (3) is

$$E=\alpha e^{-\lambda_1t}+\beta e^{-\lambda_2t}.$$

**Stop and predict.** What does $E(0)=0$ say about the two amplitudes?

It gives $\beta=-\alpha$. The second condition comes from (1) at $t=0$, where $dE/dt=k_1c\,M_0$. Differentiating the solution gives $dE/dt=\alpha(\lambda_2-\lambda_1)$ at the same instant. Equating the two fixes $\alpha$:

$$\boxed{E(t)=\frac{k_1c\,M_0}{\lambda_2-\lambda_1}\left(e^{-\lambda_1t}-e^{-\lambda_2t}\right)} \tag{8}$$

The exciplex emission $k_{fE}E(t)$ thus rises from zero and then decays, with amplitudes equal in size and opposite in sign.

For M\*, insert (8) into (2):

$$M(t)=\frac{M_0}{\lambda_2-\lambda_1}\left[(Y-\lambda_1)e^{-\lambda_1t}+(\lambda_2-Y)e^{-\lambda_2t}\right].$$

Since $\lambda_1+\lambda_2=X+Y$, we have $Y-\lambda_1=\lambda_2-X$ and $\lambda_2-Y=X-\lambda_1$. Therefore

$$M(t)=\frac{M_0}{\lambda_2-\lambda_1}\left[(\lambda_2-X)e^{-\lambda_1t}+(X-\lambda_1)e^{-\lambda_2t}\right]. \tag{9}$$

By (7) both weights are positive. Emission from M\* contains the same two decay rates as emission from E\*, but it has no rise.

**Stop and predict.** When is the exciplex emission strongest?

Setting the derivative of (8) to zero gives $\lambda_1e^{-\lambda_1t}=\lambda_2e^{-\lambda_2t}$. Taking logarithms,

$$t_m=\frac{\ln(\lambda_2/\lambda_1)}{\lambda_2-\lambda_1}. \tag{10}$$

The derivative is positive before $t_m$ and negative after it, so this is a maximum.

## 4. The intensity ratio

Under constant illumination the concentrations become steady, and $dE/dt=0$ in (1) gives $k_1c\,M=YE$. Multiplying by the radiative constants,

$$\boxed{\frac{I_E}{I_M}=\frac{k_{fE}}{k_{fM}}\,\frac{k_1c}{k_E+k_{-1}}} \tag{11}$$

**Stop and predict.** Would the total photon counts after a single pulse have a different ratio?

Integrate the second equation of (1) from $t=0$ to infinity. The left side is $E(\infty)-E(0)=0$, because $E$ starts at zero and both exponentials decay. Hence

$$k_1c\int_0^\infty M\,dt=Y\int_0^\infty E\,dt,$$

and the photon counts have the ratio (11) too. With the constants that appear in (11) held fixed, including $k_{fM}$, the ratio does not depend on $k_M$.

## 5. Temperature dependence

Add these premises for the temperature range considered:

5. $k_1=A_1e^{-E_1/RT}$ and $k_{-1}=A_{-1}e^{-E_{-1}/RT}$, with constant prefactors and activation energies.
6. $k_E$, $k_{fE}$, $k_{fM}$ and $c$ do not depend on temperature. In particular, thermal expansion of the solution is left out.
7. The solution is ideal and dilute, so $K=k_1/k_{-1}$ is the equilibrium constant of M\* + D ⇌ E\* on the concentration scale.

With a fixed standard concentration $c^\circ$, the van 't Hoff equation reads $d\ln(Kc^\circ)/d(1/T)=-\Delta H/R$. The Arrhenius forms give $-(E_1-E_{-1})/R$ for the same derivative. Therefore

$$\Delta H=E_1-E_{-1}, \tag{12}$$

where $\Delta H$ is the standard enthalpy of exciplex formation from M\* and D.

**Stop and predict.** Differentiate the logarithm of (11) with respect to $1/T$. Which terms survive?

The factors $k_{fE}/k_{fM}$ and $c$ are constant. The factor $k_1$ contributes $-E_1/R$. The denominator contributes

$$-\frac{1}{k_E+k_{-1}}\frac{dk_{-1}}{d(1/T)}=\frac{k_{-1}}{k_E+k_{-1}}\,\frac{E_{-1}}{R}.$$

Define $\varphi=k_{-1}/(k_E+k_{-1})$, the probability that an exciplex ends by dissociation into M\* and D. Then

$$\frac{d\ln(I_E/I_M)}{d(1/T)}=-\frac{E_1-\varphi E_{-1}}{R}. \tag{13}$$

Two limits follow.

- **Cold side, $k_{-1}\ll k_E$.** Here $\varphi\to0$ and the slope tends to $-E_1/R$. The ratio is governed by the rate of formation.
- **Hot side, $k_{-1}\gg k_E$.** Here $\varphi\to1$ and, by (12), the slope tends to $-\Delta H/R$. The ratio is governed by the equilibrium between M\* and E\*.

**Stop and predict.** Suppose $0<E_1<E_{-1}$. What are the signs of the two slopes, and what must lie between them?

The cold slope is negative. Since $\Delta H<0$, the hot slope is positive. As $1/T$ grows, $k_{-1}$ and with it $\varphi$ fall steadily, so the slope (13) changes from positive to negative and the plot has a maximum. There $\varphi=E_1/E_{-1}$, which means

$$\frac{k_{-1}}{k_E}=\frac{\varphi}{1-\varphi}=\frac{E_1}{E_{-1}-E_1}=\frac{E_1}{-\Delta H}.$$

Inserting the Arrhenius form of $k_{-1}$ and solving for the temperature,

$$T_m=\frac{E_{-1}}{R\,\ln\!\left[\dfrac{A_{-1}(-\Delta H)}{k_E E_1}\right]}, \tag{14}$$

provided that the argument of the logarithm exceeds 1.

## 6. Numerical illustration: a model of anthracene and diethylaniline in hexane

Take a diethylaniline concentration of 50 mol m⁻³. All kinetic parameters in the next table are assumed values for a model solution, so the results belong to the model.

| Assumed parameter | Value |
|---|---|
| $k_M$ | 2 × 10⁸ s⁻¹ |
| $k_E$ | 10⁷ s⁻¹ |
| $k_{fM}$ | 5 × 10⁷ s⁻¹ |
| $k_{fE}$ | 2 × 10⁶ s⁻¹ |
| $A_1$ | 5 × 10⁸ m³ mol⁻¹ s⁻¹ |
| $E_1$ | 8 kJ mol⁻¹ |
| $A_{-1}$ | 10¹⁵ s⁻¹ |
| $E_{-1}$ | 45 kJ mol⁻¹ |

**Pulse response at 300 K.** The Arrhenius forms give $k_1c$ = 1.01 × 10⁹ s⁻¹ and $k_{-1}$ = 1.46 × 10⁷ s⁻¹. Hence $X$ = 1.21 × 10⁹ s⁻¹ and $Y$ = 2.46 × 10⁷ s⁻¹. Equation (5) then yields

- $\lambda_1$ = 1.23 × 10⁷ s⁻¹, or $1/\lambda_1$ = 81.4 ns;
- $\lambda_2$ = 1.22 × 10⁹ s⁻¹, or $1/\lambda_2$ = 0.817 ns.

**Stop and predict.** Is the decay time of the exciplex tail longer or shorter than $1/Y$?

It is longer, because $\lambda_1<Y$ by (7): here $1/Y$ is 40.6 ns. An exciplex that dissociates returns its excitation to M\*, from which a new exciplex can form.

By (10) the exciplex emission peaks at $t_m$ = 3.80 ns. At that moment (8) gives $E/M_0$ = 0.789. In the M\* decay (9), the slow component carries 1.02 percent of the initial amplitude.

**Temperature plot.** Equation (12) gives $\Delta H$ = −37.0 kJ mol⁻¹, and (14) places the maximum at $T_m$ = 271 K. Equations (11) and (13) give the following values, where $s$ is the slope of $\ln(I_E/I_M)$ against $1/T$.

| $T$ / K | $\varphi$ | $I_E/I_M$ | $Rs$ / kJ mol⁻¹ |
|---|---|---|---|
| 220 | 0.00207 | 1.26 | −7.91 |
| 271 | 0.178 | 2.37 | 0 |
| 300 | 0.594 | 1.64 | 18.7 |
| 330 | 0.883 | 0.634 | 31.7 |

At 220 K, $Rs$ differs from its cold limit $-E_1$ by 1.2 percent. At 330 K it has reached 86 percent of its hot limit $-\Delta H$, since a fraction $1-\varphi$ = 0.117 of the exciplexes still decays to the ground state instead of dissociating into M\* and D.